# First-order Thomson shift of the hot spot in a Joule-heated line: verification in Python

```python
"""
Hot-spot shift of a Joule-heated line with Thomson heat.
Result under test: x_peak = tau*J*L^2/(24*kappa), to first order in tau.
x: position from the middle (m); L: length; J: current density along +x;
tau = T dS/dT: Thomson coefficient; S: thermopower; kappa: thermal
conductivity; rho: resistivity; both ends are held at T_BASE.
p = tau*J*L/(2*kappa) is the small parameter.
The numerical side solves energy conservation for temperature and heat flux,
q = -kappa T' + S T J and q' = J (rho J + S T'), not the Thomson equation.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expit

KB, QE, HBAR, ME = const.k, const.e, const.hbar, const.m_e

# Rough typical values for a degenerate n-type In2O3 line (SI units)
T_BASE = 300.0
LENGTH = 500e-9
THICKNESS = 50e-9
CURRENT = 3e10
KAPPA = 5.0
DENSITY = 5e25
MOBILITY = 50e-4
MASS = 0.3 * ME
RHO = 1 / (DENSITY * QE * MOBILITY)

# Rough values used only to size neglected effects
RHO_SLOPE = 5e-4          # relative resistivity change per K
R_THERMAL = 5e-9          # thermal contact resistance, m^2 K/W
R_ELECTRIC = 1e-12        # electrical contact resistance, ohm m^2
KAPPA_OXIDE, OXIDE = 1.4, 300e-9
COOLING_TIME = 0.2e-12    # electron-lattice energy relaxation time, s


def fermi_integral(order, eta):
    upper = max(eta, 0.0) + 50.0
    return quad(lambda e: e**order * expit(eta - e), 0, upper, limit=200)[0]


def thermopower_fd(temp):
    """Parabolic band, fixed density, energy-independent relaxation time."""
    prefactor = (2 * MASS * KB * temp / HBAR**2)**1.5 / (2 * np.pi**2)
    eta = brentq(lambda z: prefactor * fermi_integral(0.5, z) - DENSITY,
                 -15, 60)
    ratio = 5 * fermi_integral(1.5, eta) / (3 * fermi_integral(0.5, eta))
    return -(KB / QE) * (ratio - eta)


temps = np.linspace(200, 900, 36)
S_table = CubicSpline(temps, [thermopower_fd(t) for t in temps])
S_BASE = float(S_table(T_BASE))
TAU = float(T_BASE * S_table(T_BASE, 1))
fermi_energy = HBAR**2 * (3 * np.pi**2 * DENSITY)**(2 / 3) / (2 * MASS)
S_mott = -np.pi**2 * KB**2 * T_BASE / (2 * QE * fermi_energy)
# The low-temperature formula has relative corrections of order (kT/E_F)^2
assert abs(S_BASE / S_mott - 1) < 0.06
assert abs(TAU / S_mott - 1) < 0.15


def log_thermopower(tau, offset=S_BASE):
    """Thermopower whose Thomson coefficient T dS/dT is the constant tau."""
    return lambda T: offset + tau * np.log(T / T_BASE)


def constant(value):
    return lambda T: value + 0 * T


def solve_line(S, kappa=constant(KAPPA), rho=constant(RHO), J=CURRENT,
               L=LENGTH, loss=0.0, R=0.0, contact_heat=0.0):
    """Return peak position (m), T(u) and dT/dx(u), with u = x/L."""
    k0 = float(kappa(T_BASE))
    q_unit = k0 * T_BASE / L
    rise = float(rho(T_BASE)) * J**2 * L**2 / (8 * k0 * T_BASE)

    def gradient(y):
        T = T_BASE * (1 + y[0])
        return (S(T) * T * J - q_unit * y[1]) / kappa(T)

    def rhs(u, y):
        T = T_BASE * (1 + y[0])
        dT = gradient(y)
        dq = J * (rho(T) * J + S(T) * dT) - loss * (T - T_BASE)
        return np.vstack((dT * L / T_BASE, dq * L / q_unit))

    def ends(left, right):
        if R == 0:
            return np.array([left[0], right[0]])
        unit = R * q_unit / T_BASE
        source = contact_heat / q_unit
        return np.array([unit * (left[1] - source) + left[0],
                         unit * (right[1] + source) - right[0]])

    u = np.linspace(-0.5, 0.5, 101)
    guess = np.vstack((rise * (1 - 4 * u**2),
                       8 * rise * u + S(T_BASE) * T_BASE * J / q_unit))
    result = solve_bvp(rhs, ends, u, guess, tol=1e-8, max_nodes=20000)
    assert result.success, result.message

    def slope(v):
        return gradient(result.sol(v))

    def temperature(v):
        return T_BASE * (1 + result.sol(v)[0])

    return L * brentq(slope, -0.499, 0.499, xtol=1e-13), temperature, slope


def first_order_shift(tau, J, L, kappa):
    return tau * J * L**2 / (24 * kappa)


def exact_shift(tau, J, L, kappa):
    a = tau * J / kappa
    half = a * L / 2
    return np.log(np.sinh(half) / half) / a


# Symbolic tests of the perturbative and the closed temperature profiles
x, a, s, ell = sp.symbols("x a s ell", positive=True)
even_part = s / 2 * (ell**2 / 4 - x**2)
odd_part = a * s / 6 * x * (ell**2 / 4 - x**2)
trial = even_part + odd_part
residual = sp.expand(sp.diff(trial, x, 2) - a * sp.diff(trial, x) + s)
assert residual.coeff(a, 0) == 0 and residual.coeff(a, 1) == 0
assert all(sp.simplify(trial.subs(x, sign * ell / 2)) == 0
           for sign in (1, -1))
half = a * ell / 2
closed = s / a * (x + ell / 2 * (sp.cosh(half) - sp.exp(a * x))
                  / sp.sinh(half))
assert sp.simplify(sp.diff(closed, x, 2) - a * sp.diff(closed, x) + s) == 0
for sign in (1, -1):
    edge = closed.subs(x, sign * ell / 2).rewrite(sp.exp)
    assert sp.simplify(edge) == 0

# Main numerical solution against the formulas
p = TAU * CURRENT * LENGTH / (2 * KAPPA)
shift_law = first_order_shift(TAU, CURRENT, LENGTH, KAPPA)
shift_exact = exact_shift(TAU, CURRENT, LENGTH, KAPPA)
shift_num, temp_num, slope_num = solve_line(log_thermopower(TAU))
assert abs(shift_num / shift_exact - 1) < 5e-5

# Each parameter is changed alone; the deviation must be -p^2/30
for ft, fj, fl, fk, fr in [(1, 1, 1, 1, 1), (2, 1, 1, 1, 1), (1, 2, 1, 1, 1),
                           (1, 1, 2, 1, 1), (1, 1, 1, 2, 1), (1, 1, 1, 1, 2)]:
    args = (ft * TAU, fj * CURRENT, fl * LENGTH, fk * KAPPA)
    found = solve_line(log_thermopower(args[0]), constant(args[3]),
                       constant(fr * RHO), args[1], args[2])[0]
    p_case = args[0] * args[1] * args[2] / (2 * args[3])
    deviation = found / first_order_shift(*args) - 1
    assert abs(deviation + p_case**2 / 30) < 5e-5 + 0.003 * p_case**4

# Reversed current, shifted thermopower zero, and a strong Thomson effect
reverse = solve_line(log_thermopower(TAU), J=-CURRENT)[0]
assert abs(reverse / shift_num + 1) < 5e-5
offset_case = solve_line(log_thermopower(TAU, 0.0))[0]
assert abs(offset_case / shift_num - 1) < 5e-5
strong_tau = 20 * TAU
strong_num = solve_line(log_thermopower(strong_tau))[0]
strong_exact = exact_shift(strong_tau, CURRENT, LENGTH, KAPPA)
strong_law = first_order_shift(strong_tau, CURRENT, LENGTH, KAPPA)
assert abs(strong_num / strong_exact - 1) < 1e-4
assert abs(strong_num) < LENGTH / 2

# Odd part of the profile, peak rise and heat conducted out of the ends
source = RHO * CURRENT**2 / KAPPA
rise_zero = source * LENGTH**2 / 8
u_test = np.linspace(0.05, 0.45, 9)
odd_num = (temp_num(u_test) - temp_num(-u_test)) / 2
odd_law = (TAU * CURRENT / KAPPA * source * LENGTH**3 / 6
           * u_test * (0.25 - u_test**2))
assert np.max(np.abs(odd_num / odd_law - 1)) < 5e-3
u_odd = 1 / (2 * np.sqrt(3))
odd_max = TAU * CURRENT / KAPPA * source * LENGTH**3 / (72 * np.sqrt(3))
odd_at_max = float(temp_num(u_odd) - temp_num(-u_odd)) / 2
assert abs(odd_at_max / odd_max - 1) < 5e-3
grid = np.linspace(0, 0.5, 5001)
odd_grid = np.abs(temp_num(grid) - temp_num(-grid))
assert abs(grid[np.argmax(odd_grid)] - u_odd) < 2e-3
rise_num = float(temp_num(shift_num / LENGTH)) - T_BASE
drop = 1 - rise_num / rise_zero
assert abs(drop / (p**2 / 18) - 1) < 0.01
half_joule = RHO * CURRENT**2 * LENGTH / 2
out_right = -KAPPA * float(slope_num(0.5)) / half_joule
out_left = KAPPA * float(slope_num(-0.5)) / half_joule
assert abs((out_right - 1) / (p / 3) - 1) < 5e-3
assert abs(out_right + out_left - 2) < 1e-5

# Same law evaluated in atomic units (temperature measured as energy)
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
tau_au = TAU * QE / KB
current_au = CURRENT * bohr**2 * HBAR / (QE * hartree)
kappa_au = KAPPA * HBAR * bohr / (KB * hartree)
shift_au = first_order_shift(tau_au, current_au, LENGTH / bohr, kappa_au)
assert abs(shift_au * bohr / shift_law - 1) < 1e-6

# Temperature-dependent coefficients
lorenz = np.pi**2 / 3 * (KB / QE)**2
kappa_electron = lorenz * T_BASE / RHO


def rho_varying(T):
    return RHO * (1 + RHO_SLOPE * (T - T_BASE))


def kappa_varying(T):
    return ((KAPPA - kappa_electron) * T_BASE / T
            + lorenz * T / rho_varying(T))


no_thomson = solve_line(constant(S_BASE), kappa_varying, rho_varying)[0]
assert abs(no_thomson) < 1e-4 * abs(shift_num)

# Peltier heat on the line side of R shifts the peak without Thomson heat
small_R = 1e-10
peltier_num = solve_line(constant(S_BASE), R=small_R)[0]
peltier_factor = 2 * KAPPA * S_BASE * T_BASE / (LENGTH * RHO * CURRENT)
assert abs(peltier_num / (small_R * peltier_factor) - 1) < 0.01

loss_rate = KAPPA_OXIDE / (OXIDE * THICKNESS)
contact_heat = R_ELECTRIC * CURRENT**2
cases = {
    "S(T) from Fermi-Dirac": solve_line(S_table),
    "kappa(T), rho(T)": solve_line(log_thermopower(TAU), kappa_varying,
                                   rho_varying),
    "thermal contacts + Peltier": solve_line(log_thermopower(TAU),
                                             R=R_THERMAL),
    "same + contact Joule heat": solve_line(log_thermopower(TAU), R=R_THERMAL,
                                            contact_heat=contact_heat),
    "all of the above": solve_line(S_table, kappa_varying, rho_varying,
                                   R=R_THERMAL, contact_heat=contact_heat),
    "oxide, vertical loss only, fixed ends": solve_line(log_thermopower(TAU),
                                            loss=loss_rate),
}

# Other neglected effects
field = RHO * CURRENT
T_peak = T_BASE + rise_num
radiation = (2 * const.sigma * (T_peak**4 - T_BASE**4)
             / (THICKNESS * RHO * CURRENT**2))
heat_per_carrier = np.pi**2 / 2 * KB**2 * T_BASE / fermi_energy
electron_excess = QE * MOBILITY * field**2 * COOLING_TIME / heat_per_carrier
speed = np.sqrt(2 * fermi_energy / MASS)
free_path = speed * MOBILITY * MASS / QE
cooling_length = np.sqrt(speed * free_path / 3 * COOLING_TIME)

print(f"Line length: {LENGTH*1e9:.0f} nm; thickness: {THICKNESS*1e9:.0f} nm")
print(f"End temperature: {T_BASE:.0f} K")
print(f"Current density: {CURRENT*1e-10:.1f} MA/cm2")
print(f"Thermal conductivity: {KAPPA:.1f} W/(m K)")
print(f"Carrier density: {DENSITY*1e-6:.1e} cm^-3")
print(f"Mobility: {MOBILITY*1e4:.0f} cm2/Vs; mass: {MASS/ME:.2f} m_e")
print(f"Resistivity: {RHO*1e5:.3f} mohm cm")
print(f"Fermi energy: {fermi_energy/QE:.3f} eV")
print(f"Thermopower at 300 K, Fermi-Dirac: {S_BASE*1e6:.2f} uV/K")
print(f"Thermopower at 300 K, low-T formula: {S_mott*1e6:.2f} uV/K")
print(f"Thomson coefficient at 300 K: {TAU*1e6:.2f} uV/K")
print(f"Small parameter p: {p:.4f}")
print(f"Peak rise without Thomson heat: {rise_zero:.2f} K")
print(f"Shift, first-order law: {shift_law*1e9:.4f} nm")
print(f"Shift, first-order law: {shift_au*bohr*1e10:.2f} angstrom")
print(f"Shift, closed formula: {shift_exact*1e9:.4f} nm")
print(f"Shift, numerical energy balance: {shift_num*1e9:.4f} nm")
print(f"Shift, current reversed: {reverse*1e9:.4f} nm")
print(f"p^2/30, relative error of law: {p**2/30:.2e}")
print(f"Relative drop of peak rise, numerical: {drop:.2e}")
print(f"Odd part, extreme value by law: {odd_max:.3f} K")
print(f"Odd part there, numerical: {odd_at_max:.3f} K")
print(f"Position of that extreme: {u_odd*LENGTH*1e9:.1f} nm")
print(f"Conducted heat, right end / half Joule heat: {out_right:.4f}")
print(f"Conducted heat, left end / half Joule heat: {out_left:.4f}")
print(f"20-fold Thomson, p: {20*p:.3f}")
print(f"20-fold Thomson, numerical shift: {strong_num*1e9:.2f} nm")
print(f"20-fold Thomson, first-order law: {strong_law*1e9:.2f} nm")
print("Neglected effects: shift (nm), peak temperature (K)")
for label, (position, profile, _) in cases.items():
    peak = float(profile(position / LENGTH))
    print(f"  {label}: {position*1e9:.2f} nm, {peak:.1f} K")
print(f"Thermal contact resistance: {R_THERMAL*1e9:.1f} m2 K/GW")
print(f"Peltier shift, small-R formula: {R_THERMAL*peltier_factor*1e9:.2f} nm")
print(f"Electrical contact resistance: {R_ELECTRIC*1e4:.1e} ohm cm2")
print(f"Resistivity slope: {RHO_SLOPE:.1e} 1/K")
print(f"Electronic thermal conductivity: {kappa_electron:.3f} W/(m K)")
print(f"Oxide: {OXIDE*1e9:.0f} nm, {KAPPA_OXIDE:.1f} W/(m K)")
print(f"Healing length, vertical loss only: {np.sqrt(KAPPA/loss_rate)*1e9:.0f} nm")
print(f"Black-body / Joule power at peak: {radiation:.1e}")
print(f"Electric field: {field*1e-8:.4f} MV/cm")
print(f"Voltage from resistance: {field*LENGTH:.3f} V")
print(f"Electron-lattice cooling time: {COOLING_TIME*1e12:.1f} ps")
print(f"Electron excess temperature (low-T formula): {electron_excess:.1f} K")
print(f"Electron mean free path: {free_path*1e9:.2f} nm")
print(f"Electron cooling length: {cooling_length*1e9:.1f} nm")
print("all assertions hold")
```

Output:

```
Line length: 500 nm; thickness: 50 nm
End temperature: 300 K
Current density: 3.0 MA/cm2
Thermal conductivity: 5.0 W/(m K)
Carrier density: 5.0e+19 cm^-3
Mobility: 50 cm2/Vs; mass: 0.30 m_e
Resistivity: 2.497 mohm cm
Fermi energy: 0.165 eV
Thermopower at 300 K, Fermi-Dirac: -64.77 uV/K
Thermopower at 300 K, low-T formula: -66.64 uV/K
Thomson coefficient at 300 K: -60.61 uV/K
Small parameter p: -0.0909
Peak rise without Thomson heat: 140.43 K
Shift, first-order law: -3.7882 nm
Shift, first-order law: -37.88 angstrom
Shift, closed formula: -3.7871 nm
Shift, numerical energy balance: -3.7871 nm
Shift, current reversed: 3.7871 nm
p^2/30, relative error of law: 2.76e-04
Relative drop of peak rise, numerical: 4.59e-04
Odd part, extreme value by law: -1.638 K
Odd part there, numerical: -1.637 K
Position of that extreme: 144.3 nm
Conducted heat, right end / half Joule heat: 0.9697
Conducted heat, left end / half Joule heat: 1.0303
20-fold Thomson, p: -1.818
20-fold Thomson, numerical shift: -68.82 nm
20-fold Thomson, first-order law: -75.76 nm
Neglected effects: shift (nm), peak temperature (K)
  S(T) from Fermi-Dirac: -4.63 nm, 440.3 K
  kappa(T), rho(T): -5.15 nm, 487.7 K
  thermal contacts + Peltier: -7.27 nm, 468.4 K
  same + contact Joule heat: -7.34 nm, 472.9 K
  all of the above: -11.21 nm, 545.2 K
  oxide, vertical loss only, fixed ends: -3.52 nm, 394.1 K
Thermal contact resistance: 5.0 m2 K/GW
Peltier shift, small-R formula: -2.59 nm
Electrical contact resistance: 1.0e-08 ohm cm2
Resistivity slope: 5.0e-04 1/K
Electronic thermal conductivity: 0.294 W/(m K)
Oxide: 300 nm, 1.4 W/(m K)
Healing length, vertical loss only: 231 nm
Black-body / Joule power at peak: 3.0e-06
Electric field: 0.0075 MV/cm
Voltage from resistance: 0.374 V
Electron-lattice cooling time: 0.2 ps
Electron excess temperature (low-T formula): 8.4 K
Electron mean free path: 3.75 nm
Electron cooling length: 10.5 nm
all assertions hold
```
